# Classical melting temperature of a Wigner crystal in GaAs: a numerical check

```python
# Result under test: a classical two-dimensional electron crystal melts at
#   k_B T_m = e^2 sqrt(pi n) / (4 pi eps0 eps Gamma_m),
# about 0.56 K for Gamma_m = 130, n = 1e15 m^-2, eps = 12.9 (GaAs, rough).
# n: areal density; a = 1/sqrt(pi n): disk radius; E_C: Coulomb energy at a;
# Gamma = E_C/(k_B T); nu = n h/(e B): filling; l: magnetic length.
# Lattice calculations use a = 1 and E_C = 1, so that the density is 1/pi.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc

density = 1e15
permittivity = 12.9
mass_ratio = 0.067
gamma_melt = 130.0
field = 30.0
well_width = 20e-9
e, kB, hbar = const.e, const.k, const.hbar
mass = mass_ratio * const.m_e
coulomb = e**2 / (4 * np.pi * const.epsilon_0 * permittivity)

# ---------- melting temperature from the formula ----------
T_melt = coulomb * np.sqrt(np.pi * density) / (kB * gamma_melt)
radius = 1 / np.sqrt(np.pi * density)
E_C = coulomb / radius

# ---------- triangular lattice in units of the disk radius ----------
lat = np.sqrt(2 * np.pi / np.sqrt(3))
A1 = lat * np.array([1.0, 0.0])
A2 = lat * np.array([0.5, np.sqrt(3) / 2])
recip = 2 * np.pi * np.linalg.inv(np.array([A1, A2])).T
B1, B2 = recip


def lattice_points(v1, v2, count):
    i, j = np.meshgrid(np.arange(-count, count + 1),
                       np.arange(-count, count + 1))
    return i.reshape(-1, 1) * v1 + j.reshape(-1, 1) * v2


big = lattice_points(A1, A2, 190)
big_r = np.hypot(big[:, 0], big[:, 1])

# Coupling from its definition: radius by counting sites, energy as work
count_radius = 250.0
sites = np.sum(big_r < count_radius)
counted_a = count_radius / np.sqrt(sites) * radius
work = quad(lambda s: coulomb / (counted_a * s**2), 1, np.inf)[0]
assert abs(work / (kB * T_melt) / gamma_melt - 1) < 2e-3
assert abs(T_melt - 0.56) < 0.005

# ---------- dislocation in an incompressible elastic sheet ----------
x, y, th = sp.symbols("x y theta", real=True)
r2s = x**2 + y**2
ux = (sp.atan(y / x) + x * y / r2s) / (2 * sp.pi)
uy = y**2 / r2s / (2 * sp.pi)
exx, eyy = sp.diff(ux, x), sp.diff(uy, y)
exy = (sp.diff(ux, y) + sp.diff(uy, x)) / 2
assert sp.simplify(exx + eyy) == 0
lap_x = sp.diff(ux, x, 2) + sp.diff(ux, y, 2)
lap_y = sp.diff(uy, x, 2) + sp.diff(uy, y, 2)
assert sp.simplify(sp.diff(lap_x, y) - sp.diff(lap_y, x)) == 0
strain_energy = sp.lambdify((x, y), exx**2 + eyy**2 + 2 * exy**2, "numpy")
angles = (np.arange(400) + 0.5) * 2 * np.pi / 400
log_factor = np.mean(strain_energy(np.cos(angles), np.sin(angles))) * 2 * np.pi
assert abs(log_factor - 1 / (2 * np.pi)) < 1e-10

# ---------- lattice energy and shear modulus, Gaussian-regulated sum ----------
kappa = 5e-4
nonzero = big[big_r > 1e-9]


def energy_per_electron(shear):
    px = nonzero[:, 0] + shear * nonzero[:, 1]
    rr = np.hypot(px, nonzero[:, 1])
    return 0.5 * (np.sum(np.exp(-kappa * rr**2) / rr) - np.sqrt(np.pi / kappa))


h = 0.01
E0 = energy_per_electron(0.0)
shear_energy = (energy_per_electron(h) + energy_per_electron(-h) - 2 * E0) / h**2

# ---------- force-constant matrix by Ewald summation ----------
R = lattice_points(A1, A2, 8)
R = R[np.hypot(R[:, 0], R[:, 1]) > 1e-9]
Rn = np.hypot(R[:, 0], R[:, 1])
gauss = 2 / np.sqrt(np.pi) * np.exp(-Rn**2)
d1 = -erfc(Rn) / Rn**2 - gauss / Rn
d2 = 2 * erfc(Rn) / Rn**3 + gauss * (2 / Rn**2 + 2)
unit = R / Rn[:, None]
outer = unit[:, :, None] * unit[:, None, :]
short = d2[:, None, None] * outer + (d1 / Rn)[:, None, None] * (np.eye(2) - outer)
G = lattice_points(B1, B2, 5)


def reciprocal_part(k):
    kn = np.maximum(np.hypot(k[:, 0], k[:, 1]), 1e-12)
    return np.einsum("i,ia,ib->ab", 2 * erfc(kn / 2) / kn, k, k)


recip_zero = reciprocal_part(G)


def force_matrix(q):
    real = np.einsum("i,iab->ab", 1 - np.cos(R @ q), short)
    return real + reciprocal_part(G + q) - recip_zero


q_test = 0.31 * B1 + 0.17 * B2
inside = nonzero[np.hypot(nonzero[:, 0], nonzero[:, 1]) < 250]
ri = np.hypot(inside[:, 0], inside[:, 1])
wt = 1 - np.cos(inside @ q_test)
direct = np.einsum("i,ia,ib->ab", 3 * wt / ri**5, inside, inside)
direct += np.eye(2) * (1 / 250 - np.sum(wt / ri**3))
assert np.max(np.abs(direct - force_matrix(q_test))) < 1e-3

q_small = 0.02
shear_phonon = force_matrix(np.array([q_small, 0.0]))[1, 1] / q_small**2
assert abs(shear_phonon / shear_energy - 1) < 5e-3
# Energy log_factor*mu*b^2 balances entropy 2 k_B T; mu = shear_phonon/pi
kT_bare = log_factor * (shear_phonon / np.pi) * lat**2 / 2
gamma_bare = 1 / kT_bare
assert gamma_bare < gamma_melt
softening = gamma_bare / gamma_melt

# ---------- Monte Carlo: Bragg order on both sides of the coupling ----------
box = np.array([7 * lat, 4 * np.sqrt(3) * lat])
cell = np.array([[i * lat, j * np.sqrt(3) * lat] for i in range(7) for j in range(4)])
crystal = np.vstack([cell, cell + A2])
N = len(crystal)
area = box[0] * box[1]
assert abs(area / (N * np.pi) - 1) < 1e-12
nodes = 280
gx = np.linspace(0, box[0] / 2, nodes + 1)
gy = np.linspace(0, box[1] / 2, nodes + 1)
eta = 5 / box[0]
table = np.full((nodes + 1, nodes + 1), -2 * np.sqrt(np.pi) / (area * eta))
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        rr = np.hypot(gx[:, None] + i * box[0], gy[None, :] + j * box[1])
        if i == 0 and j == 0:
            rr = np.maximum(rr, 1e-9)
            table -= erf(eta * rr) / rr
        else:
            table += erfc(eta * rr) / rr
modes = np.arange(-9, 10)
kx, ky = 2 * np.pi * modes / box[0], 2 * np.pi * modes / box[1]
kk = np.hypot(kx[:, None], ky[None, :])
safe = np.where(kk > 0, kk, 1.0)
weight = np.where(kk > 0, 2 * np.pi / area * erfc(safe / (2 * eta)) / safe, 0.0)
table += np.cos(np.outer(gx, kx)) @ weight @ np.cos(np.outer(ky, gy))
to_node = nodes / (box / 2)


def pair_terms(points, others, skip):
    d = points[..., None, :] - others
    d -= box * np.rint(d / box)
    d = np.abs(d)
    idx = (d * to_node + 0.5).astype(np.int64)
    sq = d[..., 0]**2 + d[..., 1]**2
    sq[..., skip] = 1.0
    val = 1 / np.sqrt(sq) + table[idx[..., 0], idx[..., 1]]
    val[..., skip] = 0.0
    return val.sum(-1)


E_box = 0.5 * (pair_terms(crystal[0], crystal, 0) + table[0, 0])
assert abs(E_box - E0) < 2e-3

rng = np.random.default_rng(7)
couplings = np.array([40.0, 80.0, 180.0, 300.0])
replicas = 3
gam = np.repeat(couplings, replicas)
pos = np.repeat(crystal[None], len(gam), axis=0)
stride = 2.5 / np.sqrt(gam)[:, None]
bragg = np.array([B1, B2, B1 + B2])
order, sweeps = [], 1000
for sweep in range(sweeps):
    moves = rng.uniform(-1, 1, (N, len(gam), 2)) * stride
    logs = np.log(rng.random((N, len(gam))))
    for k in range(N):
        old = pos[:, k].copy()
        new = old + moves[k]
        en = pair_terms(np.stack([old, new]), pos[None], k)
        accept = logs[k] < -gam * (en[1] - en[0])
        pos[:, k] = np.where(accept[:, None], new, old)
    if sweep >= sweeps // 2:
        amp = np.exp(1j * (pos @ bragg.T)).mean(axis=1)
        order.append(np.mean(np.abs(amp)**2, axis=1))
bragg_order = np.mean(order, axis=0).reshape(-1, replicas).mean(axis=1)
assert bragg_order[0] < 0.15
assert bragg_order[2] > 0.4 and bragg_order[3] > 0.4

# ---------- thermal factor x coth x for noncommuting guiding centres ----------
size, alpha, beta, temp = 120, 1.0, 0.2, 0.3
low = np.diag(np.sqrt(np.arange(1, size)), 1)
X = (low + low.T) / np.sqrt(2)
Y = (low - low.T) / (1j * np.sqrt(2))
X2, Y2 = X @ X, (Y @ Y).real
ev, vec = np.linalg.eigh(0.5 * (alpha * X2 + beta * Y2))
prob = np.exp(-(ev - ev[0]) / temp)
prob /= prob.sum()
spread = np.sum(prob * np.einsum("ij,ik,kj->j", vec, X2 + Y2, vec))
xt = np.sqrt(alpha * beta) / (2 * temp)
assert abs(spread / (temp * (1 / alpha + 1 / beta) * xt / np.tanh(xt)) - 1) < 1e-6

# ---------- magnetophonons and quantum fluctuations ----------
filling = density * const.h / (e * field)
mag_length = np.sqrt(hbar / (e * field))
cyclotron = hbar * e * field / mass
omega_ratio = (e * field / mass) / np.sqrt(E_C / (mass * radius**2))
grid = (np.arange(24) + 0.5) / 24
root_det, rel_weight, mass_shift = [], [], []
for u in grid:
    for v in grid:
        q = u * B1 + v * B2
        phi = force_matrix(q)
        assert np.linalg.eigvalsh(phi)[0] > 0
        rd = np.sqrt(np.linalg.det(phi))
        root_det.append(rd)
        rel_weight.append(2 * (1 - np.cos(q @ A1)) * np.trace(np.linalg.inv(phi)))
        motion = np.block([[np.zeros((2, 2)), np.eye(2)],
                           [-phi, omega_ratio * np.array([[0, 1], [-1, 0]])]])
        slow = np.min(np.abs(np.linalg.eigvals(motion)))
        mass_shift.append(slow / (rd / omega_ratio) - 1)
root_det, rel_weight = np.array(root_det), np.array(rel_weight)
max_mass_shift = np.max(np.abs(mass_shift))
assert max_mass_shift < 0.02
phonon_K = filling / 2 * root_det.mean() * E_C / kB


def relative_square(nu):
    xq = gamma_melt * nu * root_det / 4
    return np.mean(rel_weight * xq / np.tanh(xq)) / gamma_melt


classical_square = np.mean(rel_weight) / gamma_melt
quantum_square = relative_square(filling)
zero_point_square = np.mean(rel_weight * filling * root_det / 4)
nu_ten = brentq(lambda nu: relative_square(nu) / classical_square - 1.1, 1e-5, 1)
B_ten = density * const.h / (e * nu_ten)
assert phonon_K > T_melt and nu_ten < filling

# ---------- orbital smearing and finite thickness ----------
spacing = lat * radius
z, w = np.polynomial.hermite_e.hermegauss(20)
w = w / w.sum()
dx, dy = np.meshgrid(z * mag_length, z * mag_length)
smear = np.sum(np.outer(w, w) * spacing / np.hypot(spacing + dx, dy)) - 1
assert abs(smear - mag_length**2 / (2 * spacing**2)) < 1e-3
t, wl = np.polynomial.legendre.leggauss(40)
height = (t + 1) * well_width / 2
prof = wl * np.sin(np.pi * height / well_width)**2
prof /= prof.sum()
dz = height[:, None] - height[None, :]
thick = np.sum(np.outer(prof, prof) * spacing / np.hypot(spacing, dz)) - 1
variance = well_width**2 * (1 / 12 - 1 / (2 * np.pi**2))
assert abs(thick + variance / spacing**2) < 1e-3

fermi_K = np.pi * hbar**2 * density / (mass * kB)
bohr = hbar**2 / (mass * coulomb)
meV = 1e-3 * e
print(f"Density: {density * 1e-4:.2e} cm^-2")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Effective mass (rough): {mass_ratio:.3f} electron masses")
print(f"Melting coupling, input: {gamma_melt:.0f}")
print(f"Disk radius a: {radius * 1e9:.2f} nm")
print(f"Lattice constant: {spacing * 1e9:.2f} nm")
print(f"Coulomb energy E_C: {E_C / meV:.3f} meV")
print(f"E_C / k_B: {E_C / kB:.2f} K")
print(f"Classical melting temperature: {T_melt:.4f} K")
print(f"Thermal energy at melting: {kB * T_melt / meV:.4f} meV")
for g in (120, 140):
    print(f"Melting temperature for coupling {g}: {E_C / (kB * g):.3f} K")
print(f"Lattice energy per electron: {E0:.4f} E_C")
print(f"Shear modulus / density, strained lattice: {shear_energy:.5f} E_C")
print(f"Shear modulus / density, phonons: {shear_phonon:.5f} E_C")
print(f"Bare dislocation melting coupling: {gamma_bare:.1f}")
print(f"Bare dislocation melting temperature: {E_C / (kB * gamma_bare):.3f} K")
print(f"Modulus ratio needed for coupling 130: {softening:.3f}")
print(f"Monte Carlo electrons: {N}, sweeps: {sweeps}, replicas: {replicas}")
for g, s in zip(couplings, bragg_order):
    print(f"Bragg order (1 = perfect) at coupling {g:.0f}: {s:.3f}")
print(f"Zero-field Fermi temperature: {fermi_K:.1f} K")
print(f"Zero-field r_s: {radius / bohr:.2f}")
print(f"Magnetic field: {field:.0f} T")
print(f"Filling factor: {filling:.4f}")
print(f"Magnetic length: {mag_length * 1e9:.3f} nm")
print(f"Cyclotron energy: {cyclotron / meV:.2f} meV")
print(f"Cyclotron energy / k_B: {cyclotron / kB:.0f} K")
print(f"Largest finite-mass phonon shift: {100 * max_mass_shift:.2f} percent")
print(f"Zone mean of sqrt(det Phi): {root_det.mean():.4f} E_C/a^2")
print(f"Mean magnetophonon energy / k_B: {phonon_K:.2f} K")
print(f"Mean magnetophonon energy / k_B T_m: {phonon_K / T_melt:.2f}")
print("Harmonic rms neighbour displacement / lattice constant, T_m:")
print(f"  classical: {np.sqrt(classical_square) / lat:.3f}")
print(f"  quantum guiding centres: {np.sqrt(quantum_square) / lat:.3f}")
print(f"  zero-point guiding centres (T = 0): {np.sqrt(zero_point_square) / lat:.3f}")
print(f"Quantum/classical mean square, guiding centres: {quantum_square / classical_square:.2f}")
print(f"Filling for 10 percent guiding-centre quantum excess: {nu_ten:.4f}")
print(f"Field for 10 percent guiding-centre quantum excess: {B_ten:.0f} T")
print(f"Pair-energy change, orbital smearing: {100 * smear:+.2f} percent")
print(f"Well width (rough): {well_width * 1e9:.0f} nm")
print(f"Pair-energy change, thickness: {100 * thick:+.2f} percent")
print("finished without a failed check")
```

Output:

```
Density: 1.00e+11 cm^-2
Relative permittivity (rough): 12.9
Effective mass (rough): 0.067 electron masses
Melting coupling, input: 130
Disk radius a: 17.84 nm
Lattice constant: 33.98 nm
Coulomb energy E_C: 6.257 meV
E_C / k_B: 72.60 K
Classical melting temperature: 0.5585 K
Thermal energy at melting: 0.0481 meV
Melting temperature for coupling 120: 0.605 K
Melting temperature for coupling 140: 0.519 K
Lattice energy per electron: -1.1060 E_C
Shear modulus / density, strained lattice: 0.13827 E_C
Shear modulus / density, phonons: 0.13827 E_C
Bare dislocation melting coupling: 78.7
Bare dislocation melting temperature: 0.922 K
Modulus ratio needed for coupling 130: 0.605
Monte Carlo electrons: 56, sweeps: 1000, replicas: 3
Bragg order (1 = perfect) at coupling 40: 0.038
Bragg order (1 = perfect) at coupling 80: 0.052
Bragg order (1 = perfect) at coupling 180: 0.686
Bragg order (1 = perfect) at coupling 300: 0.817
Zero-field Fermi temperature: 41.5 K
Zero-field r_s: 1.75
Magnetic field: 30 T
Filling factor: 0.1379
Magnetic length: 4.684 nm
Cyclotron energy: 51.84 meV
Cyclotron energy / k_B: 602 K
Largest finite-mass phonon shift: 0.79 percent
Zone mean of sqrt(det Phi): 0.5648 E_C/a^2
Mean magnetophonon energy / k_B: 2.83 K
Mean magnetophonon energy / k_B T_m: 5.06
Harmonic rms neighbour displacement / lattice constant, T_m:
  classical: 0.151
  quantum guiding centres: 0.237
  zero-point guiding centres (T = 0): 0.232
Quantum/classical mean square, guiding centres: 2.46
Filling for 10 percent guiding-centre quantum excess: 0.0301
Field for 10 percent guiding-centre quantum excess: 137 T
Pair-energy change, orbital smearing: +0.99 percent
Well width (rough): 20 nm
Pair-energy change, thickness: -1.08 percent
finished without a failed check
```
